# Why open pinholes cap the hydrogen barrier of an oxide

Suppose a steel wall 1 mm thick is coated with 100 nm of alumina, and the hydrogen leaking through it falls by a factor of ten. If the oxide resists in proportion to its thickness, 1 µm should give a factor of about 100 and 10 µm about 1000. Now let the oxide have 25 open pinholes per square millimetre, each 100 nm in radius. They expose less than a millionth of the steel, so an estimate by area says that they hardly matter. In the model below the factors are instead 51 and 92, and no thickness brings the factor above about 101.

Two things need explaining: why there is a ceiling at all, and why it lies ten thousand times lower than the exposed area suggests.

## The intact oxide

Let hydrogen at pressure $p$ stand on the coated side and vacuum on the other. I assume that hydrogen dissolves as atoms in both solids, with a concentration proportional to $\sqrt p$ at equilibrium. It is then convenient to describe the hydrogen at any point by $u$, the square root of the gas pressure with which that point would be in equilibrium. This $u$ is continuous across the interface between oxide and metal, and Fick's law becomes
$$\mathbf j=-P\,\nabla u ,$$
where the permeability $P$ is diffusivity times solubility constant. In the steady state $\nabla\cdot\mathbf j=0$. The feed side is at $u_0=\sqrt p$ and the vacuum side at $u=0$.

Let the metal have thickness $L$ and permeability $P_m$, and the oxide $d$ and $P_o$. Bare metal passes the flux $J_0=P_mu_0/L$. With an intact oxide the same flux $J$ crosses both layers, so if $u_i$ is the value at the interface,
$$u_0-u_i=\frac{Jd}{P_o},\qquad u_i=\frac{JL}{P_m}.$$
Adding the two gives $u_0=J(d/P_o+L/P_m)$. The reduction factor $F=J_0/J$ is therefore
$$F=1+\beta,\qquad \beta=\frac{P_m d}{P_oL}.$$
A thin film can dominate a thick wall because $P_m/P_o$ may be enormous. For the example I take $P_m=3\times10^{-12}$ and $P_o=3\times10^{-17}$ mol m$^{-1}$ s$^{-1}$ Pa$^{-1/2}$ at 673 K, so the ratio is $10^5$. For $d=100$ nm, $d/L=10^{-4}$, hence $\beta=10$ and $F=11$.

## Adding defects by area

Let a fraction $f$ of the surface be bare. The simplest estimate cuts the wall into vertical columns that exchange no hydrogen and adds their fluxes:
$$\frac1{F_{\rm col}}=f+\frac{1-f}{1+\beta}.$$
As $d$ grows, the second term vanishes and the first stays, so $F_{\rm col}\to1/f$. This already contains the reason for saturation: one of two parallel paths has a resistance that does not grow with $d$.

The columns are, however, a best case for the barrier. To see this, compare flows by their dissipation $W=\int|\mathbf q|^2/P\,dV$. Let $\mathbf j$ be the true flow, with total current $I$, and let $\mathbf q=\mathbf j+\boldsymbol\delta$ be any other divergence-free flow with the same total current and no flow through the outer side walls. The cross term in $W[\mathbf q]$ is
$$2\int\frac{\mathbf j\cdot\boldsymbol\delta}{P}\,dV=-2\int\nabla u\cdot\boldsymbol\delta\,dV=-2\oint u\,\boldsymbol\delta\cdot d\mathbf S=0 .$$
It vanishes because $u$ is constant on the feed surface, where $\boldsymbol\delta$ has no net flux, and zero on the vacuum surface. What remains is $W[\mathbf q]=W[\mathbf j]+W[\boldsymbol\delta]\ge W[\mathbf j]$. The true flow has the least dissipation for its current, and the same integration by parts gives $W[\mathbf j]=u_0I$.

The column flow is vertical and divergence-free, so it is an admissible competitor. Its current is $I_{\rm col}$ and its dissipation $u_0I_{\rm col}$, since each column carries its current through the full drop $u_0$. Scaling the true flow to the current $I_{\rm col}$ changes its dissipation to $u_0I(I_{\rm col}/I)^2$, and this cannot exceed $u_0I_{\rm col}$. Hence $I_{\rm col}\le I$ and
$$F\le F_{\rm col}.$$
The remaining question is how far below this bound a real pinhole lies.

## What one pinhole passes

Hydrogen entering the metal through a small hole does not stay in the column beneath it. It fans out, and the wide metal around the hole carries it away.

Take a circular pinhole of radius $a\ll L$ with a bare floor held at $u_0$. The oxide around it blocks, and far inside the metal $u$ is zero. A point source of strength $q$ on such a surface feeds a hemisphere, so at distance $R$ the flux density is $q/(2\pi R^2)$ and $u=q/(2\pi P_mR)$. I try the entering flux density
$$j(r)=\frac{C}{\sqrt{a^2-r^2}}$$
and compute $u$ at a point of the floor. In polar coordinates $(s,\varphi)$ about that point, the area element $s\,ds\,d\varphi$ cancels the $1/s$ of the point source. Joining opposite directions turns the rays into full chords, with ends at $s_-<0<s_+$. Along a chord $a^2-r^2=(s_+-s)(s-s_-)$, so
$$u=\frac{C}{2\pi P_m}\int_0^{\pi}d\varphi\int_{s_-}^{s_+}\frac{ds}{\sqrt{(s_+-s)(s-s_-)}} .$$
With $s=\tfrac12(s_++s_-)+\tfrac12(s_+-s_-)\sin\theta$ the inner integral becomes $\int_{-\pi/2}^{\pi/2}d\theta=\pi$, whichever chord is taken. Thus $u=\pi C/(2P_m)$ at every point of the floor, as required, and $C=2P_mu_0/\pi$. The total current is
$$I=\int_0^a\frac{2\pi r\,C\,dr}{\sqrt{a^2-r^2}}=2\pi Ca=4aP_mu_0 .$$

The current grows with the radius of the hole, not with its area. The column estimate would give $\pi a^2P_mu_0/L$, which is smaller by the factor $4L/(\pi a)$. For a radius of 100 nm and a wall of 1 mm this factor is about 12 700.

## The ceiling

Let there be $n$ pinholes per unit area, so $f=\pi na^2$. Suppose first that they lie close together compared with $L$. A short way below the interface the metal then has a laterally uniform value $u_i$, and each pinhole passes $4aP_m(u_0-u_i)$. Oxide and pinholes act in parallel, and the metal follows in series:
$$J=k\,(u_0-u_i)=\frac{P_mu_i}{L},\qquad k=\frac{(1-f)P_o}{d}+4naP_m .$$
Eliminating $u_i$ gives $u_0=J/k+JL/P_m$. Inserting this in $F=P_mu_0/(LJ)$ yields
$$F=1+\frac{P_m}{kL}=1+\frac{1}{\dfrac{(1-f)P_oL}{P_md}+4naL}.$$
As $d\to\infty$,
$$F_\infty=1+\frac1{4naL}.$$

The law requires $a$ to be small compared with $L$, with the distance between pinholes, and with $P_md/P_o$. The last length is the metal thickness that would resist as much as the oxide; if it were not large, the oxide beside the hole would not block on the scale of the hole. It is 10 mm for the 100 nm film. Sideways flow within the oxide is neglected.

The pinholes need not be close together. Take one isolated pinhole in a large coated wall, with $f\ll1$. Before it opens, the interface is at $u_0/(1+\beta)$, so the pinhole is driven by the difference $u_0\beta/(1+\beta)$ and injects
$$S=4aP_m\,\frac{u_0\beta}{1+\beta}.$$
Not all of this is a net gain, since the injected hydrogen raises $u$ under the neighbouring oxide and reduces the intake there. Let $v$ be the change in $u$ and $V(z)=\int v\,dA$ its integral over a plane at depth $z$. Integrating $\nabla^2v=0$ over the plane gives $V''=0$, and $V(L)=0$, so $V=V_0(1-z/L)$. The balance at the interface is $P_mV_0/L=S-P_oV_0/d$. The extra current leaving downstream is therefore
$$\frac{P_mV_0}{L}=\frac{S}{1+P_oL/(P_md)}=\frac{\beta}{1+\beta}\,S .$$
Per unit area and relative to $J_0$, the pinholes add $4naL\,[\beta/(1+\beta)]^2$. The general law says the same. With $x=1/\beta+4naL$ it reads $1/F=x/(1+x)$, whose slope at $x=1/\beta$ is $1/(1+x)^2=[\beta/(1+\beta)]^2$. A numerical solution with $\beta=5$, $a=0.01L$ and a surface cell of radius $10L$ per pinhole gives the weight 0.700, against 0.694 from the formula.

## Reading the numbers

In the example $4na=4\,(25\times10^6\ {\rm m^{-2}})(10^{-7}\ {\rm m})=10\ {\rm m^{-1}}$. With $L=10^{-3}$ m, $4naL=0.01$ and $F_\infty=101$. The table compares the law with a direct numerical solution of the diffusion equation in the metal, in a circular cell of radius 112.8 µm around one pinhole, with the oxide as a surface resistance.

| Oxide (nm) | Intact | Law | Solved |
|---|---|---|---|
| 100 | 11.0 | 10.09 | 10.09 |
| 1000 | 101.0 | 51.00 | 51.06 |
| 10000 | 1001.0 | 91.91 | 92.10 |
| blocking | – | 101.00 | 101.24 |

The solution uses neither the column rule nor the result $4aP_mu_0$, and it agrees with the law within 0.3 %. Differences this small are within the error of the numerical grid, which overestimates $F$ by up to about 0.4 %. The exact values for the cell lie slightly below the law (100.9 for the blocking oxide), because the spreading from each pinhole ends at the distance of its neighbours.

The turn from useful to wasted thickness comes where oxide and pinholes conduct equally:
$$d^*=\frac{(1-f)P_o}{4naP_m}.$$
Here this is $10^{-5}/(10\ {\rm m^{-1}})=10^{-6}$ m, or 1000 nm. Since $k=4naP_m(1+d^*/d)$,
$$F-1=\frac{F_\infty-1}{1+d^*/d}.$$
At $d^*$ half of the attainable $F-1$ has been reached, and all further oxide can at most double it. The column rule would put its own crossover at 12.7 mm of oxide and its ceiling at $1/f=1.27\times10^6$.

The wall thickness does not enter $d^*$. It does enter $F_\infty$, but through the comparison with bare metal. When $4naL\ll1$, the flux on the plateau is $J_0/F_\infty\approx4naP_mu_0$, which contains no $L$. A thicker wall has a lower reduction factor because the bare wall was already better, not because the coated one leaks more.

Since $4naL=4fL/(\pi a)$, the exposed area alone does not fix the ceiling. If the same area is divided among pinholes of 10 nm radius, a hundred times as many, then $4naL=0.1$ and the ceiling falls from 101 to 11. The numerical solution gives 11.03. What counts is density times radius, as long as hydrogen dissociates on the floor fast enough to keep it in equilibrium with the gas.

The area rule returns for wide defects. For sparse bare discs in a blocking oxide, the solved current divided by the column estimate is about 128 at $a/L=0.01$, 13.3 at 0.1, 2.03 at 1, 1.09 at 10 and 1.018 at 50. Once the disc is much wider than the wall is thick, sideways spreading is confined to a rim of width of order $L$. The rim's share of the area falls as $L/a$, in keeping with the drop of the excess from 0.090 to 0.018. For such large bare patches the ceiling is indeed close to $1/f$.

## When there is no ceiling

Saturation rests on a defect whose resistance does not grow with $d$. Suppose instead that each defect is a solid-filled path through the oxide, such as a leaky column of radius $a$ and permeability $P_p$. Its resistance $d/(\pi a^2P_p)$ grows with thickness and eventually exceeds the spreading resistance $1/(4aP_m)$. Well beyond that thickness
$$k\approx\frac{(1-f)P_o+fP_p}{d},$$
and $F-1=P_m/(kL)$ is proportional to $d$. Such defects lower the slope but set no ceiling. With $P_p=0.01P_m$ and all else as in the example, going from 10 to 20 µm multiplies the solved $F-1$ by 2.000. With open pinholes the multiplier is 1.048. The filled paths are in fact almost harmless here: $fP_p/P_o\approx8\times10^{-4}$, so they carry less than 0.1 % of the current through the coating, and the slope is nearly that of the intact oxide.

A film of fixed thickness $\delta$ and permeability $P_f$ on the pinhole floor is a milder change. The ceiling remains but rises. Adding the two resistances of each hole gives
$$F_\infty\approx1+\frac{1}{4naL}+\frac{\delta P_m}{fLP_f}.$$
The sum is approximate because it treats $u$ as uniform beneath the film. The film doubles $F_\infty-1$ when $P_f/P_m=4\delta/(\pi a)$, which is 0.0255 for $\delta=2$ nm; the solved increase is then 2.07. If the 2 nm were as tight as the alumina itself, the formula would give about $2.5\times10^5$. A real coating would level off well below that: the value could be approached only with millimetres of oxide or more, and gas in such deep pores would also feed the oxide through the pore walls, which the model neglects. At 10 µm this matters little, and the coating would behave almost as if it were intact.

## A fingerprint in the temperature

Let the permeabilities be thermally activated with energies $E_m$ and $E_o$, while $n$, $a$ and the pressure stay fixed. Write $x_o=(1-f)/\beta$ and $x=x_o+4naL$, so that $J=(P_mu_0/L)\,x/(1+x)$. Only $x_o$ depends on temperature, through $P_o/P_m$, so $-dx/d(1/k_BT)=(E_o-E_m)x_o$. Since $d\ln[x/(1+x)]=dx/[x(1+x)]$, the apparent activation energy of the flux is
$$E_{\rm app}=E_m+(E_o-E_m)\frac{x_o}{x(1+x)} .$$
With $E_m=0.62$ eV and $E_o=1.20$ eV it is 1.10 eV at 100 nm, 0.90 eV at 1 µm and 0.67 eV at 10 µm. The value at 100 nm is close to the maximum, which lies at $x_o^2=4naL(1+4naL)$; for thinner films $E_{\rm app}$ rises with thickness. An intact oxide would keep rising, towards $E_o$, as it thickens. Within this model, a strongly reduced flux that keeps the activation energy of the metal points to hydrogen bypassing the oxide. Open pinholes have this effect, but so would larger bare patches, or filled paths whose permeability has the activation energy of the metal.

## The model beside a real coating

The permeabilities and activation energies are rough values for alumina and austenitic steel; those of real alumina films vary widely with structure. The pinhole density and radius are chosen, not measured. The ceiling does not depend on $P_o$, but $d^*$ is proportional to it.

The least secure assumption is the bare floor, because steel readily grows an oxide of its own. As shown above, even 2 nm can raise the ceiling far above 101 if that film is tight. Thick coatings may also crack. A crack is not a round hole, so the formula does not apply to it, but it too exposes steel and lowers the ceiling. For small round pinholes, doubling $na$ halves $F_\infty-1$.

The floor must also be supplied with hydrogen atoms. At $10^5$ Pa a pinhole floor takes up on average $4P_mu_0/(\pi a)=1.2\times10^{-2}$ mol m$^{-2}$ s$^{-1}$, while $1.2\times10^4$ mol m$^{-2}$ s$^{-1}$ strike it. The dissociation probability must therefore be far above $10^{-6}$, and far above $10^{-5}$ for pinholes of 10 nm radius. Oxidised or contaminated steel can fall short of this, and the pinholes then leak less: a simple estimate puts the ceiling of the example near 106 for a probability of $10^{-5}$, 160 for $10^{-6}$ and 1000 for $10^{-7}$. When dissociation limits the uptake, the leak follows the open area $f$ and no longer $na$. Transport of gas down the pore is less critical. In a pore 10 µm long, about 2.5 % of entering molecules get through if they collide with the walls alone. The relative pressure drop needed is then about $4\times10^{-5}$. The mean free path, roughly 290 nm, is comparable with the pore diameter, so this is an estimate of size, but the margin is large.

A measurement must also last long enough. Behind a strong barrier hydrogen enters the metal at a nearly constant rate, and the delay is the mean time $\tau(0)$ from entry to exit. It follows from $D\tau''=-1$ with $\tau'(0)=0$ and $\tau(L)=0$, which gives $\tau(0)=L^2/(2D)$. For a rough $D=6\times10^{-11}$ m$^2$ s$^{-1}$ this is 2.3 h, to which the oxide's own delay, not modelled here, must be added for the hydrogen that crosses the oxide rather than entering through pinholes. At that time the flux has reached only about 63 % of its steady value; it needs about 6 h to reach 95 %. A flux read earlier makes the coating look better than it is.

For a coating with open pinholes much smaller than the wall thickness, whose floors are bare and dissociate hydrogen readily, oxide beyond a few $d^*$ is therefore poorly spent. The ceiling moves when there are fewer pinholes, when they are narrower at fixed number, or when their floors are sealed. The numerical output follows.

## Values computed for the example and the checks

```
alumina on austenitic steel, rough values
temperature 673 K; hydrogen pressure 1e+05 Pa
P_m 3.0e-12, P_o 3.0e-17 mol/(m s Pa^0.5)
activation energies: metal 0.62, oxide 1.20 eV
metal thickness 1.0 mm; pinhole radius 100 nm
pinholes 25 per mm2; cell radius 112.8 um
open area fraction f 7.854e-07; 1/f 1.273e+06
4naL 0.0100
disc potential check, should be 1: 1.000000
bare flux 9.487e-07 mol H2/(m2 s)
d (nm): F intact, F columns, F law, F solved
100: 11.0, 11.0, 10.09, 10.09
1000: 101.0, 101.0, 51.00, 51.06
10000: 1001.0, 1000.2, 91.91, 92.10
plateau F: law 101.00, solved 101.24
column plateau / law plateau 1.261e+04
crossover thickness d* 1000 nm
solved (F-1)/(plateau-1) at d*: 0.4994
crossover by the column rule 12.7 mm
same f, radius 10 nm: plateau law 11.00, solved 11.03
a/L: solved pinhole flux / area share; 4L/(pi a)
0.01: 127.535; 127.324
0.1: 13.294; 12.732
1: 2.029; 1.273
10: 1.090; 0.127
50: 1.018; 0.025
sparse pinhole, beta 5: solved weight 0.7000, law 0.6944
filled-path permeability / P_m 0.01
growth of F-1, oxide 10 to 20 um: open 1.048, filled 2.000
d (nm): apparent activation energy law, solved (eV)
100: 1.095, 1.095
1000: 0.904, 0.905
10000: 0.672, 0.672
floor film 2 nm halves pinhole flux if P_film/P_m = 0.0255
solved rise of plateau F-1 with that film 2.065
plateau F if that film is alumina: law 2.547e+05, solved 2.548e+05
mean flux at pinhole floor 1.208e-02 mol H2/(m2 s)
gas impingement 1.188e+04 mol H2/(m2 s)
dissociation probability must far exceed 1.0e-06
pore 10000 nm long: passage simulated 0.0246, long-pore law 0.0267
relative pressure drop in pore 4.1e-05
gas mean free path, rough 287 nm
metal diffusivity, rough 6e-11 m2/s
time lag L^2/(2D) behind a strong barrier 2.3 h
```
